# Oxygen in alpha titanium and the tie lines of Ti–M–O diagrams

**Q:** I want to put a titanium film on a thin MgO barrier and anneal it. My ternary diagram contains Ti, Mg, TiO and MgO as phases of fixed composition, and it joins Ti to MgO by a tie line. What has that diagram actually compared?

**A:** It has compared two ways of arranging the same atoms. Let me write M for the metal and $\mathrm{MO}_z$ for its oxide, so that $z=1$ for MgO. I take temperature and pressure as fixed, and measure free energies from pure Ti, pure M and half an $\mathrm{O_2}$ molecule at 1 bar and the same temperature. Let $D$ be the formation free energy of $\mathrm{MO}_z$ per oxygen atom, and $g$ that of TiO.

In the composition triangle the lines Ti–$\mathrm{MO}_z$ and M–TiO cross. At the crossing, the competition is

$$z\,\mathrm{Ti}+\mathrm{MO}_z\rightarrow \mathrm{M}+z\,\mathrm{TiO},\qquad \Delta G=zg-zD=z(g-D).$$

If $D<g$, the reaction is uphill and the diagram joins Ti to $\mathrm{MO}_z$. If $D>g$, it joins M to TiO.

For your film I use rough, rounded values at 1000 K: $g=-4.65$ eV and $D=-5.10$ eV. The reaction then costs $-4.65+5.10=0.45$ eV per MgO, so this diagram calls the contact inert.

**Q:** But alpha titanium dissolves a great deal of oxygen. How do I put that in?

**A:** Replace the single point "Ti" by a curve. Let $y$ be the number of oxygen atoms per Ti atom, and $G(y)$ the free energy of the solution per Ti atom. Oxygen sits in octahedral sites, one per Ti. With $N$ sites, of which $yN$ are filled at random, the number of arrangements is $N!/[(yN)!\,(N-yN)!]$. Stirling's formula $\ln n!\approx n\ln n-n$ turns its logarithm into

$$-N\left[y\ln y+(1-y)\ln(1-y)\right].$$

The terms in $\ln N$ cancel, as do the linear ones. Multiplying by $-kT/N$ gives the mixing part of the free energy per Ti. I add a site free energy $e$ per oxygen and a mean-field repulsion of strength $w\ge0$:

$$G(y)=ey+\tfrac12wy^2+kT\left[y\ln y+(1-y)\ln(1-y)\right].$$

This model assumes that M neither dissolves in titanium nor forms compounds with it, and that no mixed Ti–M oxide intervenes. That suits magnesium much better than aluminium, which alloys strongly with titanium.

**Q:** Which quantities decide whether this solution can sit next to another phase?

**A:** The chemical potentials. Adding oxygen at fixed Ti content gives

$$\mu_\mathrm{O}=\frac{dG}{dy}=e+wy+kT\ln\frac{y}{1-y}.$$

The two constants $+1$ and $-1$ from differentiating the logarithmic terms cancel. For titanium, the total free energy is $N_\mathrm{Ti}G(N_\mathrm{O}/N_\mathrm{Ti})$. Adding Ti at fixed $N_\mathrm{O}$ also lowers $y$, hence

$$\mu_\mathrm{Ti}=G-y\mu_\mathrm{O}.$$

On substitution, the terms in $e$ and in $y\ln y$ cancel. The repulsion leaves $\frac12wy^2-wy^2$, and the other logarithms leave $(1-y+y)\ln(1-y)$. Thus

$$\mu_\mathrm{Ti}=kT\ln(1-y)-\tfrac12wy^2.$$

This is negative for $y>0$: dissolved oxygen stabilizes titanium itself. Also

$$\frac{d\mu_\mathrm{O}}{dy}=w+\frac{kT}{y(1-y)}>0,$$

so a richer solution has a higher oxygen potential.

**Q:** Where does the solution stop and TiO begin?

**A:** Equilibrium with TiO requires $\mu_\mathrm{Ti}+\mu_\mathrm{O}=g$. In the sum, the two terms in $\ln(1-y)$ cancel:

$$e+wy\left(1-\frac y2\right)+kT\ln y=g.$$

The left side has slope $w(1-y)+kT/y>0$. It rises from $-\infty$ to $e+w/2$, so there is one root $y_s$ provided $e+w/2>g$.

I choose $e=-4.90$ eV and $w=0.80$ eV, rough values that place the limit near the roughly one-third atomic fraction of oxygen that alpha titanium can hold. The condition holds, since $-4.50>-4.65$, and the root is $y_s=0.517$. As an atomic fraction this is $0.517/1.517$, or 34 at%.

**Q:** Does the solution change the comparison between M–TiO and Ti–$\mathrm{MO}_z$?

**A:** Yes, because TiO need not give up all its oxygen. It can give up part and become alpha titanium. For one oxygen atom transferred to M,

$$\frac1z\mathrm{M}+\frac1{1-y}\mathrm{TiO}\rightarrow\frac1z\mathrm{MO}_z+\frac1{1-y}\mathrm{TiO}_y .$$

Oxygen balances because $1+y/(1-y)=1/(1-y)$. The free-energy change is

$$\Delta G=D-S(y),\qquad S(y)=\frac{g-G(y)}{1-y}.$$

If $D<S(y)$ for at least one $y$, the pair M–TiO can lower its free energy. We therefore need the maximum of $S$. Differentiation gives

$$S'(y)=\frac{g-G-(1-y)\mu_\mathrm{O}}{(1-y)^2}
=\frac{g-\mu_\mathrm{Ti}-\mu_\mathrm{O}}{(1-y)^2},$$

where I used $G=\mu_\mathrm{Ti}+y\mu_\mathrm{O}$. The numerator is positive below $y_s$ and negative above it, so the maximum is at $y_s$. There $g-G=(1-y_s)\mu_\mathrm{O}$, so the maximum equals the oxygen potential at saturation:

$$\mu_s=\mu_\mathrm{O}(y_s)=g-\mu_\mathrm{Ti}(y_s)=g+W,$$

$$W=-kT\ln(1-y_s)+\tfrac12wy_s^2 .$$

Conversely, suppose $D>\mu_s$. Choose an oxygen potential $\mu$ just above $\mu_s$, with $\mu<D$, and set $\mu_\mathrm{M}=0$ and $\mu_\mathrm{Ti}=g-\mu$. Both M and TiO fit these potentials. The oxide lies above them because $D>\mu$, and so does every alpha composition because $\mu>S(y)$. M and TiO then coexist, provided no higher titanium oxide undercuts them. The criterion is therefore $D>g+W$, not $D>g$.

**Q:** Where in this is the free energy that my diagram left out?

**A:** Subtract $g$ from $S(y)$:

$$S(y)-g=\frac{yg-G(y)}{1-y}.$$

A mixture of oxygen-free Ti and TiO with $y$ oxygen atoms per Ti has free energy $yg$. The solution has $G(y)$. The numerator is thus the gain from dissolving the oxygen instead of keeping it in TiO, and $W$ is the largest value of this gain divided by $1-y$.

For the chosen parameters, $kT=0.0862$ eV. The mixing part of $W$ is 0.063 eV and the repulsion part 0.107 eV, so $W=0.170$ eV and $\mu_s=-4.480$ eV.

The repulsion part is positive because oxygen atoms that repel one another make additional Ti, which dilutes them, more welcome. The site free energy $e$ is absent from the formula for $W$, but it acts through $y_s$: with the other parameters fixed, a lower $e$ requires a larger $y_s$.

I checked the threshold by minimizing the total free energy over many alpha compositions and the competing phases, without using a tangent condition. For $z=1$, 1.5 and 2 the change of phases occurred at $D=-4.480$ eV. With oxygen-free Ti as the only metal phase of titanium, it occurred at $-4.650$ eV. These values are in the numerical output.

**Q:** Could you show me a case where the tie line really turns?

**A:** Take a model oxide with $z=1$ and $D=-4.60$ eV, between $g$ and $\mu_s$. The line-compound reaction gives $g-D=-0.05$ eV, so that diagram joins M to TiO. With the solution, M and TiO react to form MO and saturated alpha, with

$$\Delta G=D-\mu_s=-4.60+4.48=-0.12\ \mathrm{eV\ per\ MO}.$$

The M–TiO tie line is gone. MO is joined instead to oxygen-rich alpha and to TiO.

Now mix one Ti with one MO. The line diagram predicts complete conversion to M and TiO. The minimized equilibrium contains M, MO and alpha with $y=0.413$. Oxygen balance then leaves $1-0.413=0.587$ MO and frees 0.413 M. Titanium reduces part of the oxide and stops.

The energies show why. At this composition the three terms of $G$ give

$$G=-2.023+0.068-0.058=-2.013\ \mathrm{eV}.$$

Adding the remaining oxide, $0.587\times(-4.60)=-2.70$ eV, gives a total of $-4.71$ eV. M plus TiO has $-4.65$ eV, and unreacted Ti plus MO has $-4.60$ eV. The three-phase mixture is lower than either pair in the line diagram.

**Q:** So the solution protects this oxide from complete reduction. I had expected it to make titanium more aggressive.

**A:** It does both, at different oxygen contents. Saturated alpha holds its titanium at a lower chemical potential, which makes M–TiO harder to maintain. Titanium with little oxygen has a very low oxygen potential, which makes it a strong reducing agent.

The boundary between these behaviours follows from M and $\mathrm{MO}_z$ together. With pure M present, $\mu_\mathrm{M}=0$, and equilibrium with the oxide requires $zD=z\mu_\mathrm{O}$. Hence $\mu_\mathrm{O}=D$, and alpha can join them at the composition $y^*$ given by

$$e+wy^*+kT\ln\frac{y^*}{1-y^*}=D.$$

For $D<\mu_s$, the monotonic rise of $\mu_\mathrm{O}$ ensures $y^*<y_s$. Three ranges follow:

- For $y<y^*$, $\mu_\mathrm{O}<D$. Alpha coexists with M, and the oxide would be reduced.
- At $y=y^*$, alpha, M and $\mathrm{MO}_z$ coexist.
- For $y^*<y\le y_s$, alpha coexists with $\mathrm{MO}_z$. Equilibrium with the oxide now sets $\mu_\mathrm{M}=z(D-\mu_\mathrm{O})<0$, so pure M is absent.

The old Ti–$\mathrm{MO}_z$ tie line therefore no longer ends at the titanium corner. Tie lines from the oxide end on alpha with at least $y^*$ oxygen, while a fan of tie lines joins less oxidized alpha to M.

**Q:** Then what happens to titanium on MgO, which the line diagram called inert?

**A:** Here $D=-5.10$ eV and the corner is at $y^*=0.0554$, or 5.3 at% oxygen. You can check it term by term:

$$-4.90+0.80(0.0554)+0.0862\ln\frac{0.0554}{0.9446}
=-4.90+0.044-0.244=-5.10\ \mathrm{eV}.$$

Oxygen-free titanium thus takes oxygen from MgO, although making TiO from the same reactants is uphill by 0.45 eV.

The site free energy alone does not pay for this. Moving an oxygen atom from MgO to a site in alpha costs $e-D=+0.20$ eV. The mixing entropy pays, because a few oxygen atoms have many sites to choose from. As they accumulate, that benefit per added atom falls and the repulsion grows, until the transfer stops at $y^*$. This division of roles holds for the chosen parameters only. The solubility limit fixes one combination of $e$ and $w$: the pair $e=-5.21$ eV, $w=1.6$ eV gives nearly the same $y_s$, but then $e<D$ and the uptake would not need entropy.

**Q:** Any solute has mixing entropy. Why should the large solubility in titanium matter?

**A:** Because the size of the effect depends strongly on $e$. The logarithm in $\mu_\mathrm{O}$ tends to $-\infty$ as $y\to0$, so in this model even a poor solvent takes up some oxygen at $T>0$. The question is how much.

As a control, keep $T$, $w$, $g$ and $D$ fixed and raise $e$ to $-4.30$ eV. Then $y_s$ falls to 0.0150, and $y^*$ for MgO falls to $9.3\times10^{-5}$. For small $y_s$, expand $-\ln(1-y_s)\approx y_s+y_s^2/2$:

$$W\approx kTy_s+\tfrac12(kT+w)y_s^2.$$

The first term is 1.29 meV and the second 0.10 meV, in agreement with the full value of 1.39 meV. The change of tie lines survives in principle, but the threshold moves by only 1.4 meV, and a 50 nm film would consume only about 0.005 nm of MgO. For these two quantities the line diagram is then a good approximation.

There is also a low-temperature limit. Hold $e$, $D$, $w$ and $g$ fixed and keep the random-solution model. If $D<e$, as for MgO here, then $y^*\to0$ as $T\to0$, because only entropy drove the uptake. If $D>e$, the corner tends instead to $(D-e)/w$, provided this lies below the saturation limit. For the oxide with $D=-4.60$ eV it tends to $0.30/0.80=0.375$. The saturation equation without its entropy term gives $y_s=1-\sqrt{1-2(g-e)/w}=0.39$, so the condition holds. In that case the uptake does not need entropy.

**Q:** My film is 50 nm thick. How much MgO can it consume at 1000 K?

**A:** Let $h_\mathrm{Ti}$ be the film thickness, and let $V$ denote a volume per mole of Ti or MgO. The film has $h_\mathrm{Ti}/V_\mathrm{Ti}$ moles of Ti per unit area and can take $y^*$ times as many moles of oxygen. Each mole comes from one mole of MgO, so the thickness consumed is

$$h_\mathrm{cap}=h_\mathrm{Ti}\,y^*\frac{V_\mathrm{MgO}}{V_\mathrm{Ti}}
=50\times0.0554\times\frac{11.2}{10.6}=2.9\ \mathrm{nm},$$

using rough molar volumes in $\mathrm{cm^3/mol}$. This assumes initially oxygen-free titanium, a sealed stack and full equilibrium. It also assumes that the freed magnesium, a liquid at 1000 K, stays pure; a layer under the barrier that takes up Mg would lower $\mu_\mathrm{M}$ and raise the capacity.

A 2 nm barrier supplies

$$y=\frac{2}{50}\times\frac{10.6}{11.2}=0.038$$

oxygen atoms per Ti. This is below $y^*$, so equilibrium contains no MgO. A 5 nm barrier would lose 2.9 nm and retain 2.1 nm. Direct minimization of the free energy gave the same outcomes.

For the thin barrier, the reaction free energy per MgO is

$$\frac{G(y)}y-D=0.200+0.015-0.367\approx-0.15\ \mathrm{eV}.$$

The terms are the site cost, the repulsion and the mixing contribution.

**Q:** How far would you trust 2.9 nm for a real stack?

**A:** As an estimate of scale, not as a process limit. Even within the sealed model, the rough energies leave a wide range. With $e$ fixed, moving $D$ by $-0.1$ or $+0.1$ eV changes the capacity to 1.3 or 5.6 nm. The first value would leave part of the 2 nm barrier, so its complete loss is not a secure prediction for a real device. The pair $e,w$ is looser still: with $e$ adjusted to keep $y_s$ fixed, $w=0.4$ eV gives about 0.8 nm and $w=1.6$ eV about 8 nm.

An unsealed stack breaks a more basic assumption, because magnesium can evaporate. Holding its vapour at pressure $p$ gives $\mu_\mathrm{M}=kT\ln(p/p_0)$, where $p_0$ is the vapour pressure over pure Mg. Equilibrium with the oxide now requires $zD=\mu_\mathrm{M}+z\mu_\mathrm{O}$, so $D$ in the tie-line criterion is replaced by

$$D_\mathrm{eff}=D-\frac{kT}{z}\ln\frac p{p_0}.$$

Setting $D_\mathrm{eff}=\mu_s$ with $z=1$ and a rough $p_0=10$ Torr gives

$$p=10\exp\left(\frac{-5.10+4.48}{0.0862}\right)\approx8\times10^{-3}\ \mathrm{Torr}.$$

Below this pressure MgO no longer coexists with alpha at any oxygen content. A 2 or 5 nm barrier simply dissolves into alpha. TiO forms only if there is enough MgO to saturate the film, and below about $9\times10^{-7}$ Torr excess MgO would oxidize TiO further, to $\mathrm{Ti_2O_3}$ (rough free energy given below). At the threshold, alpha can fill to $y_s$, and the same film could consume $50\times0.517\times11.2/10.6\approx27$ nm of MgO before TiO forms. Vacuum annealing without a cap is therefore a different equilibrium problem.

**Q:** What about the other things you left out?

**A:** Their sizes differ:

- **Interfaces.** A trial net cost of 1 J/m² amounts to 0.058 eV per MgO for the 2 nm barrier. It would reduce the 0.15 eV driving force by more than a third, but not reverse it.
- **Magnesium in alpha.** A rough upper size of 0.01 Mg per Ti could hold 26% of the magnesium freed from the thin barrier. Ideal dilution lowers the Ti potential by 0.9 meV, small beside $W$. A separate Mg phase would appear only after this capacity was filled. If the trial interface cost above belongs to a new Mg layer, the two effects combine: ideal supersaturated Mg in alpha, with about 0.6 nm of the thin barrier left, is then lower in free energy than complete consumption with a Mg layer.
- **Oxygen ordering.** A trial gain of 0.02 eV per Ti at $y=0.5$ raises the chord estimate there to 0.21 eV. With that gain, $W$ would be at least that large.
- **Higher titanium oxide.** With a rough free energy of $-6.50$ eV per Ti for $\mathrm{Ti_2O_3}$, TiO meets it at $(-6.50+4.65)/0.5=-3.70$ eV. This lies above $\mu_s$, so it does not disturb the alpha–TiO limit.

Mixed Mg–Ti oxides remain outside the model, and I have not estimated their effect.

**Q:** And if I stay at 600 K?

**A:** Keeping the free-energy parameters fixed and changing only $kT$, I get $y^*=0.016$. The capacity becomes $50\times0.016\times11.2/10.6\approx0.8$ nm. In reality $e-D$ also varies with temperature, so this is a rough extrapolation.

Kinetics matters more there. With a rough lattice diffusivity $D_0e^{-Q/kT}$, where $D_0=0.5\ \mathrm{cm^2/s}$ and $Q=2.1$ eV, the time $h_\mathrm{Ti}^2/(D_0e^{-Q/kT})$ is about 2 s at 1000 K and $2\times10^7$ s at 600 K. The latter is about eight months. Grain boundaries could shorten it, while a slow interface reaction could lengthen it.

A film that looks unchanged after a short anneal at 600 K would therefore not establish a Ti–MgO tie line. To test the equilibrium, you would need a sealed sample, enough time for oxygen to spread through the film, and a measurement of the oxygen content of the alpha phase beside the remaining MgO.

## Computed values

```
Temperature: 1000 K; kT = 0.08617 eV
Site free energy e: -4.90 eV; repulsion w: 0.80 eV
TiO free energy g: -4.65 eV per O
MgO free energy D: -5.10 eV per O
Line-diagram cost Ti+MgO->Mg+TiO: 0.450 eV
Saturated alpha y_s: 0.5173 O per Ti
Same, atomic percent O: 34.1 at%
Window W: 0.1698 eV
  entropy part: 0.0628 eV
  repulsion part: 0.1070 eV
Saturation oxygen potential mu_s: -4.4802 eV
Minimized threshold, line diagram: -4.6500 eV
Minimized threshold, solution, z=1.0: -4.4802 eV
Minimized threshold, solution, z=1.5: -4.4802 eV
Minimized threshold, solution, z=2.0: -4.4802 eV
Phases at Ti:M:O = 1:1:1 (alpha in line diagram = pure Ti)
  D=-5.10 eV: line MO+alpha; solution M+MO+alpha
  D=-4.60 eV: line M+TiO; solution M+MO+alpha
  D=-4.30 eV: line M+TiO; solution M+TiO
Corner y* at D=-4.60 eV: 0.4129 O per Ti
M+TiO -> MO+alpha(y_s) at that D: -0.1198 eV per MO
Corner y* for MgO: 0.0554 O per Ti
Same, atomic percent O: 5.25 at%
Ti film: 50 nm; MgO barriers: 2, 5 nm
Molar volumes Ti, MgO: 10.6, 11.2 cm3/mol
MgO thickness the film can consume: 2.93 nm
Thin barrier: final y = 0.0379 O per Ti, MgO left 0 nm
Thin barrier: reaction free energy -0.1515 eV per MgO
Thick barrier: MgO left, formula 2.07 nm
Thick barrier: MgO left, minimized 2.07 nm
Control, weak solvent e: -4.30 eV
  y_s: 0.01500 O per Ti; W: 1.392 meV
  kT*y_s: 1.293 meV
  y* for MgO: 9.28e-05; consumed 0.0049 nm
Mg vapour pressure over pure Mg: 10 Torr
Mg pressure below which MgO-alpha tie is lost: 7.52e-03 Torr
D shifted -0.1 eV: y*=0.0240, consumed 1.27 nm
D shifted +0.1 eV: y*=0.1054, consumed 5.57 nm
Mg solubility size: 0.01 Mg per Ti
  Ti potential shift: -0.87 meV
  share of freed Mg, thin barrier: 26 %
Ordering gain 0.02 eV per Ti at y=0.5: W=0.209 eV
Interface cost 1 J/m2, thin barrier: 0.058 eV per MgO
TiO/Ti2O3 oxygen potential: -3.70 eV
y* at 600 K, fixed energy differences: 0.0160
O diffusion inputs: D0=0.5 cm2/s, Q=2.1 eV
O diffusion time over film, 1000 K: 1.9 s
O diffusion time over film, 600 K: 2.2e+07 s
```
